Honeycomb stability diagram and triple-point separation of two coupled silicon islands

**Q.** Two silicon islands sit side by side, each with its own gate, and a plot of the stable charges against the two gate voltages is said to be a honeycomb. Why should capacitors produce hexagons? And which energy is being minimised, when batteries exchange energy with the device?

**A.** Begin with the charges. Islands 1 and 2 hold N1 and N2 electrons, with e > 0, so their charges are −eN1 and −eN2. The source touches island 1 and the drain touches island 2. Both leads are grounded, so the bias is zero. Tunnelling is weak enough that N1 and N2 are integers, and for now temperature, level spacing and tunnel energies are neglected. All capacitances are constant.

Let G_ij be the capacitance from island i to gate j, K_i that from island i to all grounded electrodes, and Cm the mutual capacitance. The charge on island 1 is the sum over its capacitor plates:

−eN1 = K_1 φ1 + Σ_j G_1j (φ1 − V_j) + Cm (φ1 − φ2).

Island 2 obeys the same equation with the labels exchanged. Define the total capacitances C_i = K_i + Σ_j G_ij + Cm, which include Cm. In matrix form,

C φ = −eN + G V = −e(N − x), C = [[C1, −Cm], [−Cm, C2]], x = G V/e.

The two numbers x are the gate-induced charges in units of e. Fixed background charges and the leads' Fermi energy merely shift the origin of x.

The field energy, apart from gate-to-gate terms that do not depend on N, is

W = ½ Σ_i K_i φ_i² + ½ Σ_ij G_ij (φ_i − V_j)² + ½ Cm (φ1 − φ2)²
 = ½ φᵀCφ − φᵀGV + ½ Σ_ij G_ij V_j².

Gate j carries the charge Σ_i G_ij (V_j − φ_i), so the gate batteries have supplied

Σ_ij G_ij V_j² − φᵀGV.

At fixed gate voltage the quantity to minimise is F, the field energy minus this work. The terms φᵀGV cancel:

F = ½ φᵀCφ − ½ Σ_ij G_ij V_j².

The last term does not depend on N. Inserting φ = −eC⁻¹(N − x) gives

F = ½ (N − x)ᵀ E (N − x) + constant, E = e²C⁻¹ = [[E1, Em], [Em, E2]].

With D = C1C2 − Cm², inverting the matrix gives

E1 = e²C2/D, E2 = e²C1/D, Em = e²Cm/D.

Em is the extra cost of adding an electron to one island when the other has gained one.

**Q.** That is a quadratic form in two integers. Where does a hexagon come from?

**A.** Compare the state N with N + d, where d is a pair of integers. Put y = x − N and u = Ey. Then

F(N + d) − F(N) = ½ (d − y)ᵀE(d − y) − ½ yᵀEy = ½ dᵀEd − d·u.

The state N is stable if d·u ≤ ½ dᵀEd for every d. Take the six simplest changes:

d = ±(1, 0): |u1| ≤ E1/2,
d = ±(0, 1): |u2| ≤ E2/2,
d = ±(1, −1): |u1 − u2| ≤ (E1 + E2 − 2Em)/2.

The first two lines describe a rectangle. At its corner (E1/2, −E2/2) the difference u1 − u2 equals (E1 + E2)/2, which exceeds the third limit by Em. The third condition therefore cuts off a right triangle with legs Em there, and an equal one at the opposite corner. A rectangle without two opposite corners is a hexagon.

**Q.** You chose six changes out of infinitely many. Another one could cut the hexagon further, especially when the coupling is strong.

**A.** An area argument excludes that. Since the other contributions to C1 and C2 are positive, Cm < C1 and Cm < C2, hence Em < E2 and Em < E1. The triangles fit on the sides of the rectangle. They do not overlap, because the limit (E1 + E2 − 2Em)/2 is positive. The area of the hexagon in the u plane is

E1E2 − 2(½Em²) = E1E2 − Em² = det E.

Since u = E(x − N), areas in the x plane are smaller by the factor det E, so the hexagon has area 1 there.

Now consider the true region in which N has the lowest energy. Shifting x and N by the same integers leaves F unchanged apart from its constant, so the regions of different N are translates of one another. They fill the plane and overlap only on boundaries, so each has area 1. The true region lies inside the hexagon, because it obeys the six conditions among others. Both sets are closed and convex. If a further condition removed any part of the hexagon, it would remove a positive area, and the areas would differ. The six conditions therefore suffice.

As a numerical test, 30 random networks with Cm between 0.1 and 100 aF were examined at six gate settings each. At all 180 settings the lowest of 49 enumerated charge states was the one selected by the six conditions.

**Q.** Very well, there are hexagons. Which corners form a pair, and what happens physically at them?

**A.** A pair consists of the two ends of a cut edge. Across that edge d = (1, −1): one electron moves between the islands and the total stays fixed. Let the hexagon belong to (N1, N2+1), so that its neighbour across the edge is (N1+1, N2). The ends are

u2 = −E2/2: u = (E1/2 − Em, −E2/2), where (N1, N2) is also degenerate;
u1 = E1/2: u = (E1/2, −E2/2 + Em), where (N1+1, N2+1) is also degenerate.

Call them the lower and the upper triple point. At the lower one an electron can enter island 1 from the source, pass to island 2 and leave to the drain, each step costing no charging energy. At the upper one the same three transfers are possible in another order: island 2 empties first, the electron on island 1 moves across, and island 1 is refilled. Elsewhere at least one step of such a sequence costs energy, which is Coulomb blockade of sequential transport.

**Q.** Then how far apart are they, and how does Cm enter?

**A.** Subtract the two ends:

Δu = (Em, Em).

Since Δu = E Δx, write Δx = (δ1, δ2) and read off the two rows:

E1 δ1 + Em δ2 = Em,
Em δ1 + E2 δ2 = Em.

To solve them, multiply by E⁻¹ = C/e²:

δ1 = (Em/e²)(C1 − Cm) = Cm(C1 − Cm)/D,
δ2 = (Em/e²)(C2 − Cm) = Cm(C2 − Cm)/D.

In gate voltages V = eG⁻¹x, provided the two gates act independently enough for G to be invertible. Raising x1 or x2 by one repeats the diagram, so the columns of eG⁻¹ are its period vectors p1 and p2, and

ΔV = δ1 p1 + δ2 p2.

Cross capacitance between a gate and the far island shears the picture. At fixed C1, C2 and Cm it leaves the fractions δ1 and δ2 unchanged.

**Q.** An experimenter has δ1 and δ2 and wants Cm. Can it be extracted?

**A.** The ratios can. The two rows above give δ1 = (Em/E1)(1 − δ2) and δ2 = (Em/E2)(1 − δ1). Since Em/E1 = Cm/C2 and Em/E2 = Cm/C1,

Cm/C2 = δ1/(1 − δ2), Cm/C1 = δ2/(1 − δ1).

The absolute value cannot be had from a zero-bias diagram alone. Multiply the whole matrix C by λ at fixed G, adjusting the capacitances to ground as needed. Then E is divided by λ, both sides of every stability condition scale alike, and no boundary moves. Any λ is allowed that keeps the capacitances to ground, λ(C_i − Cm) − Σ_j G_ij, from going negative. Since the periods fix G, the diagram gives only a lower bound on Cm; in the example below λ ≥ 0.434 and Cm ≥ 0.65 aF.

**Q.** What supplies the missing scale?

**A.** An energy calibration. Let α = C⁻¹G be the lever-arm matrix, which gives the change of island potential per change of gate voltage. Lever arms can be obtained from measurements at finite bias, where a known voltage sets an energy. Because Ex = e²C⁻¹GV/e = eαV,

eα ΔV = (Em, Em), E1 = e(α p1)₁.

The second relation holds because p1 raises x1 by one. Now abbreviate a = Cm/C1 and b = Cm/C2. From E1 = e²C2/D,

e²/E1 = D/C2 = C1 − Cm²/C2 = C1(1 − ab),

and since Cm = aC1,

Cm = (e²/E1) a/(1 − ab).

**Q.** I would have measured how far a charging line of island 1 jumps when island 2 gains an electron, and used eCm/(Cg1C2). Is that not the same separation?

**A.** It is a different distance. The line between N1 and N1+1 obeys

E1(N1 + ½ − x1) + Em(N2 − x2) = 0.

Raise N2 by one at fixed x2. Then E1 Δx1 = Em, so Δx1 = Cm/C2. Without cross capacitance, where Cg1 = G_11, this is your voltage eCm/(Cg1C2), measured at fixed second gate. Between the triple points the second gate also moves, by δ2 of its period, and the line slopes. The coordinate difference is therefore smaller:

δ1 = (Cm/C2)(1 − δ2).

Reading δ1 as Cm/C2 thus gives a value too low by the fraction δ2 of the true ratio.

**Q.** Does the result behave sensibly at both ends of the coupling range?

**A.** For Cm much smaller than C1 and C2, δ1 ≈ Cm/C2 and δ2 ≈ Cm/C1. At Cm = 0 each pair merges into a point where four states meet, and the hexagons become rectangles in the x plane.

For equal islands with C1 = C2 = C, D = (C − Cm)(C + Cm), so

δ1 = δ2 = Cm/(C + Cm).

This is 0.0909 at Cm/C = 0.1, 0.333 at 0.5 and 0.474 at 0.9, and it tends to ½. To see what the limit means, hold C − Cm fixed and let Cm grow. Then

E1 − Em = e²/(C + Cm) → 0,
Em = e²Cm/[(C − Cm)(C + Cm)] → e²/[2(C − Cm)].

The energy then depends on N1 + N2 alone, with the charging energy of one island of capacitance 2(C − Cm). The distance from an upper triple point to the next lower one along the diagonal is 1 − δ, also ½, so spacing no longer tells which points belong together. The inter-island edge still defines the pair.

**Q.** Put numbers in. I want to see Cm come back out.

**A.** Take two islands of radius 20 nm under 10 nm of oxide. A parallel-plate estimate of the gate capacitance is 4.3 aF. It ignores fringing fields, which are large when the radius is only twice the oxide thickness: for an isolated disc they raise the value to about 6 aF under a gate of the same size. Under a wide gate the result depends on the surroundings: about 10 aF for a disc embedded in oxide, about 17 aF with bulk silicon beneath it, and about 13 aF if a grounded plane lies 100 nm below in the silicon. The values below are therefore illustrative choices of the right order. Choose 4.0 and 3.5 aF for the direct gate couplings, 0.6 aF from gate 2 to island 1 and 0.5 aF from gate 1 to island 2, 6.0 and 5.5 aF to grounded electrodes, and Cm = 1.5 aF. Then

C1 = 4.0 + 0.6 + 6.0 + 1.5 = 12.1 aF,
C2 = 0.5 + 3.5 + 5.5 + 1.5 = 11.0 aF,
D = 12.1 × 11.0 − 1.5² = 130.85 aF².

With e²/(1 aF) = 160.2 meV, E1 = 13.47 meV, E2 = 14.82 meV and Em = 1.837 meV. The predicted fractions are

δ1 = 1.5 × 10.6/130.85 = 0.1215,
δ2 = 1.5 × 9.5/130.85 = 0.1089.

Independently, equating the network energies of three charge states at a time places the triple points at (14.853, 18.274) and (19.062, 22.658) mV. Their separation is (4.210, 4.384) mV. The periods found in the same way are p1 = (40.932, −5.847) mV and p2 = (−7.017, 46.779) mV. The first component agrees with the formula:

0.1215 × 40.932 − 0.1089 × 7.017 = 4.21 mV.

Now work backwards:

Cm/C2 = 0.1215/0.8911 = 0.136,
Cm/C1 = 0.1089/0.8785 = 0.124.

The lever arms of island 1 are 0.3420 and 0.0906 meV/mV, so

Em = 0.3420 × 4.210 + 0.0906 × 4.384 = 1.837 meV,
E1 = 0.3420 × 40.932 − 0.0906 × 5.847 = 13.47 meV,
Cm = (160.2/13.47) × 0.124/(1 − 0.124 × 0.136) = 1.50 aF.

Doubling C at fixed G leaves both triple points in place while Em falls to 0.918 meV, which shows why the calibration is needed. With the cross capacitances moved to ground at fixed C1 and C2, the line jump in gate 1 is 5.46 mV and the point separation 4.87 mV, lower by 10.9 % of the jump. That percentage is δ2.

**Q.** Silicon islands this small have discrete levels. Does that not spoil the capacitance?

**A.** It spoils part of the reading. Suppose each island's level energy depends only on its own electron number. Let s1 be the level cost of the transition N1 → N1+1, and write v = Ex. The triple-point conditions for island 1 become

lower: v1 = E1(N1 + ½) + Em N2 + s1,
upper: v1 = E1(N1 + ½) + Em(N2 + 1) + s1.

The same s1 appears in both and cancels, and likewise for island 2. The pair separation in volts is unchanged, and so is Em obtained from it with the electrostatic lever arms.

The periods do change, since successive transitions have different level costs. For an even ladder of spacing Δ on both islands, the level energy adds ½Δ(N1² + N2²), up to linear terms that shift the origin. The diagram is then that of a matrix E′ with diagonal elements E1 + Δ and E2 + Δ and the same Em. The extraction returns

Cm′ = e²Em/[(E1 + Δ)(E2 + Δ) − Em²],

which is too small. For a parabolic two-dimensional band with in-plane mass 0.19 m_e and fourfold spin and valley degeneracy, the mean spacing per electron is 2πħ²/(4mA), with A the island area. Here that is 0.50 meV, and Cm′ = 1.40 aF, 6.9 % below the true 1.50 aF. If Δ is known, subtracting it from the measured diagonal energies removes this error within the ladder model. The formula for the mean spacing is the limit of many electrons. For a hard-wall disc of this radius, the edge correction raises the smoothed spacing at 25 electrons to 0.60 meV, and the error is then 8 %. Averages over windows of 25 ± 4 to 25 ± 20 electrons scatter between 0.48 and 0.72 meV, with errors of 6.5 to 9.6 %.

**Q.** And temperature and tunnelling between the islands?

**A.** Move along the pair axis by an energy s from the lower triple point, so that u1 and u2 both grow by s. Relative to (N1, N2), the two states with one added electron have energy −s, and the state with two has Em − 2s. Let a spinless tunnel coupling t mix the former into −s − t and −s + t. The Boltzmann weights for zero, one and two added electrons are

Z0 = 1, Z1 = 2cosh(t/kT) exp(s/kT), Z2 = exp[(2s − Em)/kT].

Define the boundaries by equal probability of successive total charges. Z0 = Z1 gives s = −kT ln[2cosh(t/kT)], and Z1 = Z2 gives s = Em + kT ln[2cosh(t/kT)]. Their separation is

Em + 2kT ln[2cosh(t/kT)].

For kT ≪ t this is Em + 2t, and for t ≪ kT it is Em + 2kT ln 2. Sharp triple points have become rounded corners, and a coupling energy read from these boundaries is too large. With t = 0.02 meV at 0.1 K the separation is 1.877 meV, 2.2 % above Em. At 4.2 K it is 2.34 meV, 27 % above Em. The excess depends on what is read. Maxima of the slope of the mean total charge along the pair axis give nearly the same 27 %, while peaks of the sequential conductance, with equal lead rates much smaller than t/ħ, give 2.2 % at 0.1 K but 13 % at 4.2 K. These figures hold for one spinless level per island. Degeneracy changes the weights. For t ≪ kT, let r_i be the factor by which the number of states of island i changes when it gains the electron; the separation becomes Em + kT ln[(r1 + r2)²/(r1r2)], which is smallest for r1 = r2. For one fourfold degenerate level per island without exchange, the excess at 4.2 K depends on the fillings and ranges from 27 to 57 %. A valley splitting lowers the upper end, to 46 % for 0.3 meV and 38 % for 1 meV. With spin degeneracy alone the range is 27 to 36 %, and the eightfold shells of a circular hard-wall island give up to 83 %. At 0.1 K the formula does not apply for t = 0.02 meV, since t exceeds kT. Diagonalising a tunnelling that conserves spin and valley gives 2.2 to 3.2 % for fourfold levels and 2.2 to 2.5 % for twofold ones. The thermal excess belongs to the rounded corners. For t = 0 at 4.2 K, the straight charging lines 5 meV away from the corners still jump by Em in the u plane, with or without degeneracy, so extrapolating them to their crossing points returns Em.

**Q.** How close is this example to a real device?

**A.** Capacitances of a few aF, charging energies of order 10 meV and electron temperatures near 0.1 K are rough typical values for small silicon MOS islands. The mutual capacitance varies widely with the barrier between them. At an assumed density of 2 × 10¹² cm⁻² each island holds about 25 electrons, so an even ladder is only an average description. In the even-ladder model the discrete spectrum lowers the inferred Cm by about 7 %, but a given cell can differ widely from this. With constant interaction and exactly fourfold orbitals 2.0 meV apart the error is zero while an orbital fills and 24 % when both periods span a gap, and a hard-wall circular island of this radius gives 47 % at the shell closure at 24 electrons. A valley splitting of 0.3 meV spanned by both periods would add a step worth 4 %. Exchange is also left out. For hard-wall orbitals near this filling, screened by the gate and the dielectrics but not by the other electrons, exchange integrals are 1 to 4 meV and direct Coulomb integrals differ by several meV between orbitals, more than the mean spacing. These percentages therefore show the possible size of the error and do not predict it for a given cell. In the spinless model, tunnelling at 0.1 K raises the Cm inferred through δ1, δ2 and E1 by 2.6 % for t = 0.02 meV and overtakes the 7 % of the ladder near t = 0.05 meV. Inverting the measured energy matrix instead gives 2.3 % and a crossing near 0.06 meV. A bias of 0.05 mV opens an energy window of 2.7 % of Em, and a lead tunnel rate of 10⁹ s⁻¹ gives a lifetime broadening of about 0.04 % of Em. Real capacitances also change as gates reshape the electron layer. That effect is not sized here. Uneven level costs also make the periods differ from one cell to the next. The numerical output lists the values for the capacitor network, the even ladder and the spinless thermal model.

Computed results

```
random networks / ground-state points: 30 / 180
island radius, oxide thickness: 20, 10 nm
plate estimate of gate capacitance: 4.34 aF
electron density: 2.0e+12 cm^-2
electrons per island: 25
gate capacitances to island 1: 4.0, 0.6 aF
gate capacitances to island 2: 0.5, 3.5 aF
leads and other electrodes: 6.0, 5.5 aF
mutual capacitance Cm: 1.50 aF
total capacitances C1, C2: 12.10, 11.00 aF
determinant D: 130.85 aF^2
e^2/(1 aF): 160.218 meV
charging energies E1, E2: 13.469, 14.816 meV
coupling energy Em: 1.8367 meV
lower triple point (Vg1,Vg2): 14.853, 18.274 mV
upper triple point (Vg1,Vg2): 19.062, 22.658 mV
pair separation (Vg1,Vg2): 4.210, 4.384 mV
period vector 1: 40.932, -5.847 mV
period vector 2: -7.017, 46.779 mV
delta1, delta2: 0.12151, 0.10890
inferred Cm/C1, Cm/C2: 0.12397, 0.13636
lever arms, island 1: 0.3420, 0.0906 meV/mV
lever arms, island 2: 0.0921, 0.3305 meV/mV
E1 from lever arms and period: 13.469 meV
inferred Cm: 1.5000 aF
Em after doubling C at fixed G: 0.9183 meV
no cross coupling, line jump in Vg1: 5.462 mV
no cross coupling, point separation in Vg1: 4.867 mV
error if delta1 is read as Cm/C2: -10.9 %
equal islands, Cm/C = 0.01: delta = 0.0099
equal islands, Cm/C = 0.10: delta = 0.0909
equal islands, Cm/C = 0.50: delta = 0.3333
equal islands, Cm/C = 0.90: delta = 0.4737
in-plane mass: 0.19 m_e; degeneracy: 4
mean level spacing per electron: 0.501 meV
Cm inferred with level ladder: 1.3972 aF
its error: -6.9 %
inter-island tunnel coupling t: 0.020 meV
kT at 0.1 K: 0.0086 meV
pair separation energy at 0.1 K: 1.8768 meV
excess over Em at 0.1 K: 2.2 %
kT at 4.2 K: 0.3619 meV
pair separation energy at 4.2 K: 2.3395 meV
excess over Em at 4.2 K: 27.4 %
Em/k_B: 21.3 K
bias: 0.05 mV; bias energy/Em: 2.7 %
lead tunnel rate: 1.0e+09 s^-1
lifetime broadening: 0.658 ueV
lifetime broadening/Em: 0.036 %
```
